Caroli and Scattering-Matrix Transmission Through an Oxide Barrier: Identity and Errors

**1. The decision**

A leakage calculation for a thin oxide integrates a transmission T(E) over energy. Beforehand one must decide from which computed quantity T is read, and how fine the mesh has to be. A Green-function code offers the Caroli formula; a wave-function code offers the transmitted amplitude, or one minus the reflection. On a given lattice the first two are the same number, so their difference measures rounding and coding faults. It says nothing about the mesh, which needs its own error estimate. The third quantity becomes unusable once T falls toward the rounding level of R, roughly 10⁻¹⁴ to 10⁻¹⁶ in double precision.

The model is one electron in one transverse mode, of one spin, moving coherently in a prescribed potential U(x) with effective mass m(x). The barrier lies between two uniform semi-infinite leads. The algebra uses atomic units, ħ = m_e = 1; numbers are in eV and Å. The energy E is real and lies inside the bands of both leads. If E is outside either band, that lead carries no flux and T = 0.

**2. The lattice equation**

The continuum equation is

−½ (ψ'/m)' + (U − E)ψ = 0.

Integrate it over a cell of width a centred on site j. The first term gives the difference of ψ'/m at the two cell faces, where ψ'/m ≈ (ψ_{j+1} − ψ_j)/(m_{j+1/2} a). The second gives a(U_j − E)ψ_j. Dividing by a and defining the bond t_j = 1/(2 m_{j+1/2} a²) between sites j and j+1, we get

−t_j ψ_{j+1} − t_{j−1} ψ_{j−1} + (t_j + t_{j−1} + U_j)ψ_j = Eψ_j.   (1)

Thus H_jj = t_j + t_{j−1} + U_j and H_{j,j+1} = −t_j. Material interfaces lie on sites. The cell there is half lead and half oxide, so U_j is the mean of the two one-sided potentials.

For real U_j, multiply (1) by ψ_j* and take the imaginary part. The diagonal terms drop out, leaving

t_j Im(ψ_j*ψ_{j+1}) = −t_{j−1} Im(ψ_j*ψ_{j−1}) = t_{j−1} Im(ψ_{j−1}*ψ_j).

The bond current J_j = 2t_j Im(ψ_j*ψ_{j+1}) is therefore the same on every bond.

**3. The leads**

In a lead with bond t and band edge U, the wave e^{iθj}, θ = ka, inserted in (1) gives

E = U + 2t(1 − cos θ),   v = dE/dk = 2ta sin θ,   0 < θ < π.

Let g be the retarded Green function on the end site of a semi-infinite lead. Removing that site leaves an identical lead, so

g = 1/(E − U − 2t − t²g).

Since E − U − 2t = −2t cos θ, this is t²g² + 2t cos θ g + 1 = 0, with roots −e^{±iθ}/t. The retarded function has Im g < 0, which selects

g = −e^{iθ}/t.

At slightly complex energy this agrees with a long finite chain to a relative 7.5 × 10⁻¹⁵.

Number the device sites 1 to N, with t_0 = t_L and t_N = t_R the lead bonds. Eliminating the leads adds to the end sites the self-energies

Σ = t²g = −t e^{iθ},
Γ = i(Σ − Σ*) = i(−t)(2i sin θ) = 2t sin θ = v/a.   (2)

For a purely outgoing wave, Γ/ħ is the flux into the lead per unit probability on the end site. The device Green function is G = (E − H − Σ_L − Σ_R)⁻¹.

**4. Why the two transmissions agree**

Send in a wave of unit amplitude from the left:

ψ_j = e^{iθ_L(j−1)} + r e^{−iθ_L(j−1)} for j ≤ 1,
ψ_j = τ e^{iθ_R(j−N)} for j ≥ N.

At site 1, r = ψ_1 − 1. One site further left,

ψ_0 = e^{−iθ_L} + r e^{iθ_L} = e^{iθ_L}ψ_1 − 2i sin θ_L.

Equation (1) at site 1 reads (E − H_11)ψ_1 + t_Lψ_0 + t_1ψ_2 = 0. Inserting ψ_0 and using t_L e^{iθ_L} = −Σ_L,

(E − H_11 − Σ_L)ψ_1 + t_1ψ_2 = 2i t_L sin θ_L = iΓ_L.

At site N, ψ_{N+1} = e^{iθ_R}ψ_N adds −Σ_R in the same way, with no source. Hence ψ = iΓ_L G e_1, where e_1 is the unit vector on site 1, and

τ = iΓ_L G_N1,   r = −1 + iΓ_L G_11.   (3)

The squared amplitude |τ|² is a ratio of densities. A ratio of fluxes needs the velocities, and v_R/v_L = Γ_R/Γ_L by (2). The scattering-matrix element is therefore

S_RL = τ √(v_R/v_L) = i √(Γ_LΓ_R) G_N1,

and

|S_RL|² = Γ_LΓ_R|G_N1|² = Tr[Γ_L G†Γ_R G].   (4)

The right side is the Caroli transmission. The trace has one term because each Γ matrix has one nonzero element. No limit a → 0 was taken, so (4) holds at every spacing, including a spacing that describes the barrier badly. Hermiticity of the device Hamiltonian was not used either.

**5. Two algorithms**

*Green function.* Let G^(j) belong to the first j sites, with g_j its last diagonal element. Split off site j. The rows of the first j−1 sites and row j of the equation for column 1 give

G^(j)_{j−1,1} = G^(j−1)_{j−1,1} − t_{j−1} g_{j−1} G^(j)_{j1},
(E − H_jj)G^(j)_{j1} + t_{j−1}G^(j)_{j−1,1} = 0.

Substituting the first into the second,

(E − H_jj − t_{j−1}²g_{j−1})G^(j)_{j1} = −t_{j−1}G^(j−1)_{j−1,1}.

For column j the same elimination has 1 on the right, because the source sits on site j. Thus

g_j = 1/(E − H_jj − t_{j−1}²g_{j−1}),
G^(j)_{j1} = −g_j t_{j−1} G^(j−1)_{j−1,1}.   (5)

The start is g_1 = G^(1)_11 = 1/(E − H_11 − Σ_L), and Σ_R is subtracted in the last denominator. One sweep gives G_N1 at a cost proportional to N. The small element is built as a product, not as a difference of large terms. A sweep through the mirrored device gives G_11.

*Scattering matrix.* Start from the outgoing wave, ψ_{N+1} = e^{iθ_R} and ψ_N = 1, and solve (1) for the left neighbour:

ψ_{j−1} = [(H_jj − E)ψ_j − t_jψ_{j+1}]/t_{j−1}.   (6)

Continue to ψ_0. On the left write ψ_1 = A + B and ψ_0 = A e^{−iθ_L} + B e^{iθ_L}. Eliminating B,

A = (e^{iθ_L}ψ_1 − ψ_0)/(2i sin θ_L),   τ = 1/A,   r = B/A.

In the barrier this recursion follows the solution that grows to the left, so admixed errors of the other solution shrink relative to it. The mirrored device supplies the second column of S.

The second method contains no Green function and no self-energy. It does share H and the lead phases with the first, so a wrong mass or potential would pass the comparison unseen. For the phases, put x = (E − U)/t. Then cos θ = 1 − x/2 and sin θ = √(x − x²/4), which avoids the cancellation in 1 − cos²θ on a fine mesh.

**6. Occupations and current**

The non-equilibrium part assigns occupations f_L and f_R to the states coming from the two leads. A left-incident state has unit amplitude per site, so its weight in the density matrix is dθ_L/2π = dE/(2πΓ_L). By (3), ψ_iψ_j*/Γ_L = Γ_L G_i1G_j1*, which is the element ij of A_L = GΓ_LG†. The right lead is treated likewise. With G^<_{ij}(E) equal to i times the density matrix per dE/2π,

G^< = i(f_L A_L + f_R A_R).

For Hermitian H the two parts make up the whole spectral function:

i(G − G†) = iG[(G†)⁻¹ − G⁻¹]G† = G i(Σ − Σ†)G† = A_L + A_R.

States bound between the leads, outside both bands, would have to be added separately.

Replacing ψ_{j+1}ψ_j* in the bond current by the density matrix gives

J_j(E) = 2t_j Im[−iG^<_{j+1,j}(E)].

Left-incident states contribute f_L J/Γ_L, evaluated on the right as f_LΓ_R|τ|²/Γ_L = f_L T. Right-incident states contribute −f_R T, because H is symmetric and so G_1N = G_N1. Hence

J_j(E) = T(f_L − f_R) on every bond,   (7)

and the particle current per spin is ∫ J dE/2π.

In a 5 Å barrier, otherwise with the parameters of section 7, T = 1.04323 × 10⁻². For f_L = 0.9 and f_R = 0.2, (7) gives 0.7 × 1.04323 × 10⁻² = 7.303 × 10⁻³. Every bond reproduces this to a relative 1.7 × 10⁻¹³. At larger thickness this check becomes harder, because each bond current is then a small imaginary part of large matrix elements.

**7. A worked barrier**

Take a barrier of height V = 3 eV above the left band edge and thickness d = 20 Å. The oxide mass is 0.5, the lead mass 0.3, and the potential energy falls linearly by 1 eV across the oxide. The incident energy is 0.2 eV. These are round model parameters.

At a = 0.1 Å the bonds are 3.809982/(0.3 × 0.01) = 1269.99 eV in the leads and 762.00 eV in the oxide. For the left lead, x = 0.2/1269.99 = 1.5748 × 10⁻⁴ and sin θ_L = 0.012549, so

Γ_L = 2 × 1269.99 × 0.012549 = 31.874 eV.

On the right E − U = 1.2 eV, and the same steps give Γ_R = 78.067 eV. The sweep (5) yields |G_N1| = 5.4574 × 10⁻⁷ eV⁻¹, so

T = 31.874 × 78.067 × (5.4574 × 10⁻⁷)² = 7.411 × 10⁻¹⁰.

The recursion (6) gives |τ|² = 3.0258 × 10⁻¹⁰. Multiplication by v_R/v_L = 2.4492 gives 7.411 × 10⁻¹⁰ again. Without the velocity factor the result would be 59% too low.

**8. Rounding error**

In double precision the two values differ by a relative 3.6 × 10⁻¹³. In 50-digit arithmetic on the same lattice the difference drops to 3.6 × 10⁻⁴⁹, as an algebraic identity requires. Measured against that calculation, the Caroli value is off by 1.2 × 10⁻¹³ and the scattering value by 2.4 × 10⁻¹³.

The order of magnitude can be estimated from the effect of a single rounding. In the oxide H_jj is about 1500 eV, so rounding E − H_jj shifts the local potential by up to about 10⁻¹³ eV. To leading order ln T contains −2∫κ dx, with κ² = 2m(U − E). A common potential shift δU therefore changes ln T by −δU ∫(2m/κ) dx. Here 2m is 0.131 eV⁻¹Å⁻² and κ is about 0.55 Å⁻¹, so the integral is near 5 eV⁻¹. A common shift of 10⁻¹³ eV thus changes T by a relative 5 × 10⁻¹³. The shift is indeed common. All H_jj inside the oxide lie between 1024 and 2048 eV and are multiples of the same spacing 2⁻⁴² = 2.3 × 10⁻¹³ eV, so E − H_jj is rounded by the same amount on every such site. For E = 0.2 eV the amount is a fifth of the spacing, 4.5 × 10⁻¹⁴ eV, which raises T by about 2 × 10⁻¹³. Both methods make this rounding alike, so it drops out of their difference. The difference comes from the other operations of each step, whose roundings are of comparable size. The estimate is therefore an order of magnitude and not a bound.

The quantity 1 − R behaves differently. Double-precision numbers just below 1 are 1.1 × 10⁻¹⁶ apart, and R carries accumulated rounding as well. For a 40 Å barrier with the same total drop, both methods give T = 2.212 × 10⁻¹⁹, while 1 − R, with r from the recursion (6), comes out as −5.8 × 10⁻¹⁵. It has the wrong sign and is more than four orders of magnitude too large. An absolute error of that size at 20 Å would already be a relative error of about 10⁻⁵ in T. In double precision, the transmission of an opaque barrier should therefore be read from τ, or from a G_N1 built by elimination, as in the sweep (5). A G_N1 summed from an eigenvector expansion is again a small difference of large terms and loses its digits as the barrier thickens.

**9. The continuum reference**

For the mesh error we need T at a = 0. From here on k, with k_L and k_R for the two leads, is the continuum wave number given by k² = 2m_lead(E − U), and no longer θ/a. In the oxide, with F the potential-energy drop divided by d,

ψ'' = 2m_ox(V − E − Fx)ψ.

Put β = (2m_oxF)^{1/3} and z = β[(V − E)/F − x]. Then ψ'' = β² d²ψ/dz², while the right side is 2m_oxF(z/β)ψ = β²zψ. This is Airy's equation, so

ψ = αAi(z) + γBi(z),   ψ' = −β[αAi'(z) + γBi'(z)].

The functions ψ and ψ'/m are continuous. With unit transmitted amplitude at x = d, ψ = 1 and ψ' = D = i k_R m_ox/m_lead on the oxide side. The Wronskian Ai Bi' − Ai'Bi = 1/π solves these two conditions:

α = π[Bi'(z_d) + (D/β)Bi(z_d)],
γ = −π[Ai'(z_d) + (D/β)Ai(z_d)].

At x = 0 the lead wave has ψ = A + B and derivative ik_L(A − B) = (m_lead/m_ox)ψ'(0), with ψ'(0) taken on the oxide side. Hence

A = ½[ψ(0) + m_lead ψ'(0)/(i k_L m_ox)],   T = k_R/(k_L|A|²).

For the worked barrier T = 7.393 × 10⁻¹⁰. The lattice values exceed it by 0.969%, 0.242% and 0.060% at a = 0.2, 0.1 and 0.05 Å. Each halving reduces the error by a factor 4.01 and then 4.00, so the scheme is of second order here.

**10. Where the mesh error comes from**

For a thick barrier the coefficient of a² can be found by hand. Write p = k/m for each lead and P = κ/m for the oxide beside it. At the left interface, an incident wave and a decaying wave of amplitude b satisfy 1 + r = b and ip(1 − r) = −Pb. Adding 1 − r = iPb/p to the first condition gives b = 2/(1 + iP/p), so |b|² = 4p²/(p² + P²).

Inside, the WKB amplitude varies as P^{−1/2} exp(−∫κ dx). At the right interface a decaying wave c, a reflected wave c' and the transmitted τ obey c + c' = τ and −Pc + Pc' = ipτ. Eliminating c', |τ|² = 4P²|c|²/(P² + p²). Collecting the factors, with p_R/p_L for the flux,

T ≈ 16 Q_L Q_R exp(−2∫κ dx),   Q = pP/(p² + P²).   (8)

In the example κ² falls from 0.3675 to 0.2362 Å⁻². Then 2∫κ dx = 21.93, Q_L = 0.308 and Q_R = 0.499, so T ≈ 7.4 × 10⁻¹⁰, in accord with the Airy result.

On the lattice, three quantities change.

First, a decaying wave e^{−qx} obeys cosh(qa) = 1 + κ²a²/2. Expanding, q² + q⁴a²/12 = κ², so q ≈ κ(1 − κ²a²/24). The lattice wave decays too slowly, which raises ln T by

(a²/12)∫κ³ dx = (3.336/12)a² = 0.278a²,   a in Å.

Second, the half-cell equations at an interface site replace k by sin θ/a and κ by sinh(qa)/a. For example, the lead half gives −t e^{−iθ} + t cos θ = it sin θ for an incoming wave. The lattice WKB amplitude contains the same sinh factor, because t_j(u_jw_{j+1} − u_{j+1}w_j) is constant for any two solutions u and w. From the dispersion relations,

sin²θ/a² = k²(1 − k²a²/4),   sinh²(qa)/a² = κ²(1 + κ²a²/4).

Thus δ ln p = −k²a²/8 and δ ln P = κ²a²/8.

Third, these shifts change Q. Differentiating ln Q = ln p + ln P − ln(p² + P²),

δ ln Q = (δ ln p − δ ln P)(P² − p²)/(P² + p²)
       = −(a²/8)(k² + κ²)(P² − p²)/(P² + p²).

At the left interface this is −0.038a², and at the right +0.002a². The sum is

δ ln T ≈ (0.278 − 0.038 + 0.002)a² = 0.242a².

For a = 0.1 Å it predicts an excess of 0.24%, as found. The estimate drops WKB corrections and other terms that depend on the slope of the potential, and its derivation assumes a barrier that stays well above E up to both interfaces. Here the neglected terms amount to about 0.001a², since the errors of section 9 correspond to 0.241a². They grow with the field and can dominate when the bulk and interface terms nearly cancel.

It also answers the question of spacing. At a = 0.1 Å the mesh error is nearly ten orders of magnitude larger than the difference between the two methods. Close agreement between Caroli and scattering values is no evidence of a converged mesh. A second spacing, or an estimate such as this one, is needed.

**11. Larger drops and absorption**

At a drop of 2 eV, T = 9.37 × 10⁻⁹. At 4 eV the barrier top falls below E at x = (2.8/4) × 20 = 14 Å, and the electron leaves through a triangular barrier. This is the Fowler–Nordheim regime, with T = 1.049 × 10⁻⁵. The field is 20 MV/cm, as in the 5 Å example, and lies above the roughly 10–15 MV/cm at which typical SiO₂ films break down. Both cases test the method and are not operating points of a real oxide. Equation (8) no longer applies, since κ vanishes at the turning point, but the Airy solution does. It gives 1.048 × 10⁻⁵, so the mesh error is about 0.08%. The two lattice methods still agree to better than 10⁻¹² relative.

Suppose now that the oxide absorbs, with U_j replaced by U_j − iW_j. Identity (4) survives, since its derivation did not need Hermiticity, but flux is lost. The imaginary part of ψ_j* times (1) becomes

J_j − J_{j−1} = −2W_j|ψ_j|².

The current is Γ_L(1 − |r|²) in the left lead and Γ_R|τ|² in the right lead. Summing over the device, dividing by Γ_L and using |ψ_j|² = Γ_L²|G_j1|²,

R + T + Γ_L Σ_j 2W_j|G_j1|² = 1.

With W = 0.05 eV on the sites inside the 5 Å oxide, and W = 0 on the two interface sites, the three terms are 0.97814, 0.01025 and 0.01161, which add to 1 within the rounding of the digits. Here 1 − R is about twice T even in perfect arithmetic. The coherent T also omits any absorbed electrons that would later reach the right lead; an inelastic theory must supply them.

The same caution applies to a real oxide. The model leaves out image forces, self-consistent charge, phonons, traps and the full band structures of the leads and the oxide. None of these omissions can be detected by comparing the two transmissions, because both are computed from the same H. The remaining checks are in the numerical output.

Calculated quantities

```
hbar^2/(2 m_e) = 3.809982 eV angstrom^2
barrier height = 3.0 eV, thickness = 20.0 angstrom
oxide mass = 0.5, lead mass = 0.3 electron masses
potential drop = 1.0 eV, incident energy = 0.2 eV
spacing = 0.1 angstrom, device sites = 205
lead bond = 1269.9940 eV, oxide bond = 761.9964 eV
left lead wave number = 0.125492 1/angstrom
Gamma_L = 31.874053 eV, Gamma_R = 78.067480 eV
|G_N1| = 5.457396e-07 1/eV
|tau|^2 (no velocity factor) = 3.025836e-10
velocity ratio v_R/v_L = 2.449249
T Caroli            = 7.411025411204e-10
T scattering matrix = 7.411025411207e-10
relative difference, double precision = 3.6e-13
relative difference, 50 digits = 3.6e-49
rounding error of T Caroli = 1.2e-13
rounding error of T scattering = 2.4e-13
largest unitarity error of S = 2.6e-15
surface Green function, relative error = 7.5e-15
200 random lattices, worst difference = 8.8e-15
T continuum (Airy) = 7.393160e-10
spacing 0.2 angstrom: T = 7.464799e-10, mesh error = 9.690e-03
spacing 0.1 angstrom: T = 7.411025e-10, mesh error = 2.416e-03
spacing 0.05 angstrom: T = 7.397624e-10, mesh error = 6.037e-04
mesh error ratios on halving = 4.010, 4.002
drop 1.0 eV: T = 7.41103e-10, Airy = 7.39316e-10, Caroli-S diff = 4e-13
drop 2.0 eV: T = 9.37284e-09, Airy = 9.35600e-09, Caroli-S diff = 3e-13
drop 4.0 eV: T = 1.04865e-05, Airy = 1.04781e-05, Caroli-S diff = 7e-13
40 angstrom barrier: T Caroli = 2.212122e-19
40 angstrom barrier: T scattering = 2.212122e-19
40 angstrom barrier: 1 - R = -5.773e-15
5 angstrom barrier: T = 1.043228e-02
occupations f_L = 0.9, f_R = 0.2
T (f_L - f_R) = 7.302595e-03
bond currents times 2 pi: min = 7.302595e-03, max = 7.302595e-03
worst relative bond-current error = 1.7e-13
absorption W = 0.05 eV in the 5 angstrom oxide:
  R = 0.978140, T = 1.024714e-02, absorbed = 0.011612
```
